\section{Limits and scaling of the Parisi order parameter near the glass transition}

\subsection{Model and dimensionless variables}

Consider $N\to\infty$ Ising spins $S_i=\pm1$ with energy
\begin{equation}
\mathcal H=-\sum_{i<j}J_{ij}S_iS_j-h\sum_i S_i ,
\end{equation}
where the $J_{ij}$ are independent Gaussian variables of mean zero and variance $J^2/N$. Both $J$ and $h$ are energies, and $\beta=1/(k_BT)$. The three energies $k_BT$, $J$ and $h$ form two independent ratios. With $k_BT_g=J$, take
\begin{equation}
\tau=1-\frac{T}{T_g},\qquad \eta=\frac{h}{J}\ge 0 .
\end{equation}
The order-parameter function $q(x)$, $0\le x\le1$, and the reduced response $Jm/h$, with $m$ the mean spin, therefore depend on $\tau$ and $\eta$ alone. Here $x(q)$ is the probability that two equilibrium states have an overlap smaller than $q$, so $P(q)=dx/dq$. Zero field means the limit $h\to0^+$, which selects non-negative overlaps.

\subsection{Saddle-point equation to third order}

In the replica method, $q_{ab}=\langle S_aS_b\rangle$ is an average over $n\to0$ replicas with weight
\begin{equation}
\exp\Big(\tfrac12\sum_{a\ne b}Y_{ab}S_aS_b+\beta h\sum_aS_a\Big),\qquad Y_{ab}=(\beta J)^2q_{ab},\quad Y_{aa}=0 .
\end{equation}
Let $W$ be the logarithm of the trace of this weight, divided by $2^n$. Its expansion in $Y$ and the leading field coupling is
\begin{align}
W={}&\tfrac14\sum_{ab}Y_{ab}^2+\tfrac16\operatorname{tr}Y^3+\tfrac18\operatorname{tr}Y^4
-\tfrac14\sum_a\Big(\sum_bY_{ab}^2\Big)^2\nonumber\\
&+\tfrac1{12}\sum_{ab}Y_{ab}^4+\tfrac12(\beta h)^2\Big(n+\sum_{ab}Y_{ab}\Big)+\dots
\end{align}
Parisi's hierarchical form replaces $Y_{ab}$ by a function $y(x)$, and $\sum_{b\ne a}g(Y_{ab})$ by $-\int_0^1g(y)\,dx$. Since $q_{ab}=\partial W/\partial Y_{ab}$ for each pair and $q=(1-\tau)^2y$,
\begin{equation}
(2\tau-\tau^2)y+[Y^2](x)+[Y^3](x)+2y\int_0^1y^2dx'+\tfrac23y^3+\eta^2=0 .
\label{eq:saddle}
\end{equation}
The brackets denote off-diagonal elements of matrix powers. First take $y\sim\tau$ and $\eta^2\sim\tau^3$; the omitted terms are then of order $\tau^4$.

A hierarchical matrix with diagonal $d$ and off-diagonal function $a(x)$ has eigenvalues $d-xa(x)-\int_x^1a\,dx'$, whose derivative is $-xa'(x)$. For $Y$ itself,
\begin{equation}
\lambda(x)=-xy(x)-\int_x^1y\,dx' .
\end{equation}
Eigenvalues of a power are powers of eigenvalues, so $[Y^k]'=k\lambda^{k-1}y'$. The uniform vector has eigenvalue $\lambda(0)+ny(0)$. Expanding its $k$th power to first order in $n$ gives $[Y^k](0)=k\lambda(0)^{k-1}y(0)$.

\subsection{The slope and the two plateaus}

Where $y'\ne0$, differentiating Eq.~\eqref{eq:saddle} and dividing by $y'$ gives
\begin{equation}
2\tau-\tau^2+2\lambda+3\lambda^2+2\int_0^1y^2dx'+2y^2=0 .
\label{eq:marginal}
\end{equation}
A second derivative, with $\lambda'=-xy'$, gives $2y=x(1+3\lambda)$. Since $\lambda=O(\tau)$, the leading profile is $q=x/2$ between a lower plateau $q_0$ and an upper plateau $q_1$. The breakpoints are $x_0=2q_0$ and $x_1=2q_1$ to leading order.

On the lower plateau $\lambda$ keeps the value $\lambda(0)$. Equation~\eqref{eq:saddle} at $x=0$ is
\begin{equation}
y_0\Big[2\tau-\tau^2+2\lambda(0)+3\lambda(0)^2+2\int_0^1y^2dx+\tfrac23y_0^2\Big]+\eta^2=0 .
\end{equation}
Equation~\eqref{eq:marginal} at $x_0$ replaces all terms in the bracket except the last by $-2y_0^2$. Hence $\eta^2=\tfrac43y_0^3$, and to leading order
\begin{equation}
q_0=\left(\frac{3h^2}{4J^2}\right)^{1/3}.
\label{eq:qzero}
\end{equation}

The mean of $q$ follows from $\lambda(0)=-\int_0^1y\,dx$. The rising part has width of order $\tau$, so $\int_0^1y^2dx=\tau^2+O(\tau^3)$. Equation~\eqref{eq:marginal} then yields $\int_0^1y\,dx=\tau+2\tau^2+y_0^2$, and conversion to $q$ gives
\begin{equation}
\int_0^1q\,dx=\tau+q_0^2+O(\tau^3).
\label{eq:mean}
\end{equation}
The linear profile also fixes the distance of the upper plateau from this mean:
\begin{equation}
q_1-\int_0^1q\,dx=2q_0(q_1-q_0)+\int_{2q_0}^{2q_1}\Big(q_1-\frac x2\Big)dx=q_1^2-q_0^2 .
\end{equation}
Therefore
\begin{equation}
q_1=\tau+\tau^2+O(\tau^3),
\end{equation}
in which the field has cancelled through second order. To leading order,
\begin{equation}
P(q)=2q_0\,\delta(q-q_0)+2\,\Theta(q-q_0)\Theta(\tau-q)+(1-2\tau)\,\delta(q-\tau).
\end{equation}
The leading breakpoint $2\tau$ reaches the end of the interval at $\tau=1/2$, so this leading form cannot be continued to larger $\tau$.

\subsection{Two susceptibilities}

Expanding the replica average of one spin in $\beta h$ gives
\begin{equation}
m=\beta h\Big(1+\sum_{b\ne a}q_{ab}\Big)+O\big((\beta h)^3\big),\qquad
\frac mh=\beta\Big(1-\int_0^1q\,dx\Big)+\beta\,O(\eta^2).
\end{equation}
Identify the field-cooled response $\chi_{\rm FC}$ with this equilibrium ratio. The site-averaged local response within a single state is $\chi_{\rm s}=\beta(1-q_1)$, by the fluctuation--dissipation theorem. With $\beta J=1/(1-\tau)$,
\begin{equation}
J\chi_{\rm FC}=1-q_0^2+O(\tau^3),\qquad J\chi_{\rm s}=1-\tau^2+O(\tau^3).
\label{eq:chis}
\end{equation}
In zero field $\chi_{\rm FC}=1/J$ through second order in $\tau$: the growth of $\beta$ on cooling is cancelled by the growth of the mean overlap. The single-state response is smaller by $\tau^2/J$. This difference comes from the interval of width $2\tau$ in which $q(x)$ lies below its upper plateau. Using $q_1=\tau$ without its quadratic correction would lose the difference from $1/J$.

\subsection{Crossovers in field and temperature}

The rising segment requires $q_0<q_1$. It disappears at the de Almeida--Thouless line,
\begin{equation}
h_{\rm AT}=J\sqrt{\tfrac43}\,\tau^{3/2},
\label{eq:at}
\end{equation}
to leading order. For larger $h$, use the constant solution. Then $[Y^2]=-2y^2$ and $[Y^3]=3y^3$, so Eq.~\eqref{eq:saddle} becomes
\begin{equation}
(2\tau-\tau^2)y-2y^2+\tfrac{17}{3}y^3+\eta^2=0 .
\end{equation}
For $\eta^2\sim\tau^3$ its positive solution near $\tau$ gives $q=\tau+\tau^2/3+\eta^2/(2\tau)$. Define $u=\eta^2/\tau^3$. Both sides of the line combine into
\begin{equation}
\frac{1-J\chi_{\rm FC}}{\tau^2}=
\begin{cases}
(3u/4)^{2/3},&u\le4/3,\\[2pt]
1/3+u/2,&u\ge4/3,
\end{cases}
\label{eq:scaling}
\end{equation}
up to corrections of order $\tau$. The two branches have equal values and equal first derivatives at $u=4/3$. The reduction of the response thus changes from $h^{4/3}$ to a constant plus an $h^2$ term.

A second crossover occurs when $\eta\sim|\tau|$. The quadratic terms and the field term now dominate, and
\begin{equation}
q=\frac{\tau+\sqrt{\tau^2+2\eta^2}}2,\qquad
J\chi_{\rm FC}=1+\frac{\tau-\sqrt{\tau^2+2\eta^2}}2,
\label{eq:outer}
\end{equation}
with second-order remainders. The limits are as follows.
\begin{itemize}
\item For $\tau>0$ and $\eta\ll\tau$, $q\simeq\tau+\eta^2/(2\tau)$, which joins the large-$u$ branch at first order in $\tau$.
\item For $\tau<0$ and $\eta\ll|\tau|$, $q\simeq\eta^2/(2|\tau|)$. In zero field $q=0$, and the response is the Curie law $\chi_{\rm FC}=\beta$.
\item For $\eta\gg|\tau|$, with both small, $q\simeq\eta/\sqrt2+\tau/2$ and $J\chi_{\rm FC}\simeq1-\eta/\sqrt2+\tau/2$.
\end{itemize}
Equating the leading terms $\tau$ and $\eta/\sqrt2$ places this crossover at $h_\times=\sqrt2\,J\tau$. Its ratio to the first one, $h_\times/h_{\rm AT}=\sqrt{3/2}\,\tau^{-1/2}$, diverges as $\tau\to0^+$.

At fixed $\beta J$ and $h\to\infty$, the constant solution has $q\to1$ and
\begin{equation}
m=\int_{-\infty}^{\infty}\frac{dz}{\sqrt{2\pi}}\,e^{-z^2/2}\tanh(\beta J\sqrt q\,z+\beta h).
\end{equation}
Using $1-\tanh w\simeq2e^{-2w}$ for large $w$ gives
\begin{equation}
1-m\simeq2\exp(-2\beta h+2\beta^2J^2),\qquad J\chi_{\rm FC}\simeq J/h .
\label{eq:saturation}
\end{equation}

\subsection{Numbers for a model of field-cooled CuMn}

Represent the Mn atoms in CuMn by the Ising spins above. Assume $T_g=$ 20 K, a moment $\mu=$ 4 $\mu_B$ per Mn atom and a Mn density $\rho=$ 8 × 10²⁰ cm$^{-3}$. These are model parameters, and the results below belong to the model. The internal magnetic field $H$ is specified by $\mu_0H=$ 0.01 T, with $h=\mu\mu_0H$.

The reduced field is $\eta=$ 0.00134, and Eq.~\eqref{eq:qzero} gives $q_0=$ 0.0111. At $T=$ 18 K, $\tau=$ 0.100 and $q_1=\tau+\tau^2=$ 0.110. The leading breakpoints are $2q_0=$ 0.0221 and $2\tau=$ 0.200. The upper plateau therefore carries a probability of 0.800.

The volume susceptibility in SI units is
\begin{equation}
\chi_V=\frac{\mu_0\rho\mu^2}{J}\,(J\chi).
\end{equation}
Equation~\eqref{eq:chis} gives a field-cooled value of 0.005009 and a single-state value of 0.004960. Relative to $1/J$, the reductions are 0.0122 \% and 1.00 \%. Free spins following the Curie law would instead have a response 11.1 \% above $1/J$ at this temperature.

At this temperature the crossover fields are $\mu_0H_{\rm AT}=$ 0.272 T and $\mu_0H_\times=$ 1.05 T. At the stated field, the first crossover lies at $\tau=q_0$, or 0.221 K below $T_g$. The second lies at $|\tau|=\eta/\sqrt2$, or 0.0190 K from $T_g$. Below the first crossover, the field-cooled response is independent of temperature through second order, because $q_0$ in Eq.~\eqref{eq:qzero} contains no $\tau$. This is the flat part of the model's field-cooled curve.

The temperature scaling of the other quantities is shown below. The third column is $100\,\tau^2$, and the last follows from Eq.~\eqref{eq:at}.

\begin{center}
\begin{tabular}{cccc}
\hline
$T$ (K) & $\tau$ & $100(1-J\chi_{\rm s})$ & $\mu_0H_{\rm AT}$ (T)\\
\hline
19 & 0.0500 & 0.250 & 0.0961\\
18 & 0.100 & 1.00 & 0.272\\
17 & 0.150 & 2.25 & 0.499\\
\hline
\end{tabular}
\end{center}

Doubling $\tau$ multiplies the single-state reduction by 4 and the first crossover field by $2^{3/2}$. Doubling $h$ inside the glass multiplies $q_0$ by $2^{2/3}$ and the field-cooled reduction by $2^{4/3}$.